# Onset of second-subband filling: the hard-wall limit and its first correction: a numerical check

```python
# Result under test: in a hard-wall triangular well with constant force
# F = 2 pi n / eps (half the interface value), second-subband filling starts at
#   n_onset = 2 (a2-a1)^3 m^2 / (pi eps^2)      (atomic units, T = 0).
# n: sheet density; m: mass; eps: relative permittivity; -a1,-a2: zeros of Ai.
# The constant-field estimate is also compared with self-consistent solutions.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

pi = np.pi
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
bohr_m = sc.physical_constants["Bohr radius"][0]
field_mvcm = sc.physical_constants["atomic unit of electric field"][0] / 1e8
bohr_nm = bohr_m * 1e9
density_cm2 = 1 / (bohr_m * 100)**2

# Round model inputs; the last five are rough scales for neglected effects.
mass, eps = 0.2, 8.9
gap_band_ev, barrier_ev, breakdown_mvcm = 3.4, 2.0, 3.0
temperature, comparison_cm2 = 300.0, 1e13
a1, a2 = -ai_zeros(2)[0]


def half_force(n):
    return 2 * pi * n / eps


def airy_levels(n, normal_mass=mass):
    return np.array([a1, a2]) * (half_force(n)**2 / (2 * normal_mass))**(1/3)


def onset_formula(plane_mass=mass, normal_mass=mass):
    return 2 * (a2 - a1)**3 * plane_mass**3 / (pi * normal_mass * eps**2)


def lowest_two(potential, step, particle_mass):
    diagonal = 1 / (particle_mass * step**2) + potential
    off = np.full(len(potential) - 1, -0.5 / (particle_mass * step**2))
    energies, states = eigh_tridiagonal(diagonal, off, select="i",
                                        select_range=(0, 1))
    return energies, states**2 / step


def grid_levels(n, normal_mass=mass, barrier=None):
    force = half_force(n)
    length = (2 * normal_mass * force)**(-1/3)
    step = 0.008 * length
    if barrier is None:
        z = step * np.arange(1, 1751)
        potential = force * z
    else:
        z = step * (np.arange(-1250, 1750) + 0.5)
        potential = np.where(z < 0, barrier, force * z)
    energies, densities = lowest_two(potential, step, normal_mass)
    return energies, densities, z, step


def grid_onset(plane_mass=mass, normal_mass=mass, barrier=None):
    def excess(n):
        energies = grid_levels(n, normal_mass, barrier)[0]
        return energies[1] - energies[0] - pi * n / plane_mass
    start = onset_formula()
    return brentq(excess, 0.05 * start, 1.5 * start, rtol=1e-8)


n_onset = onset_formula()
levels = airy_levels(n_onset)
spacing = levels[1] - levels[0]
fermi = pi * n_onset / mass
force = half_force(n_onset)
numerical, densities, z, step = grid_levels(n_onset)
depth = 2 * levels[0] / (3 * force)
assert np.allclose(numerical, levels, rtol=1e-4)
assert np.isclose(np.sum(z * densities[:, 0]) * step, depth, rtol=1e-4)
n_grid = grid_onset()
assert np.isclose(n_grid, n_onset, rtol=5e-4)
for factor, filled in ((0.9, False), (1.1, True)):
    e = grid_levels(factor * n_onset)[0]
    assert (pi * factor * n_onset / mass > e[1] - e[0]) == filled

# Count two spin states per allowed plane wave in a periodic square.
radius, side = 150, 1000.0
q = np.arange(-radius, radius + 1)
count = np.count_nonzero(q[:, None]**2 + q[None, :]**2 <= radius**2)
edge_energy = (2 * pi * radius / side)**2 / (2 * mass)
assert np.isclose(2 * count / side**2, mass * edge_energy / pi, rtol=2e-3)

# Add the forces of the interface sheet and of every electron sheet.
direction = np.sign(z[None, :] - z[:, None])
sheet_force = force * (1 + direction @ densities[:, 0] * step)
mean_forces = densities.T @ sheet_force * step
assert np.isclose(sheet_force[0], 4 * pi * n_onset / eps, rtol=1e-4)
assert np.isclose(mean_forces[0], force, rtol=1e-6)
assert mean_forces[1] < mean_forces[0]

# Evaluate the onset condition again with SI constants.
n_si = n_onset / bohr_m**2
mass_si = mass * sc.m_e
force_si = sc.e**2 * n_si / (2 * eps * sc.epsilon_0)
spacing_si = (a2-a1) * (sc.hbar**2 * force_si**2 / (2*mass_si))**(1/3)
assert np.isclose(spacing_si, pi * sc.hbar**2 * n_si / mass_si, rtol=1e-6)

# Unequal in-plane and normal masses.
heavy_plane = onset_formula(plane_mass=1.1 * mass)
heavy_normal = onset_formula(normal_mass=1.1 * mass)
assert np.isclose(grid_onset(plane_mass=1.1*mass), heavy_plane, rtol=5e-4)
assert np.isclose(grid_onset(normal_mass=1.1*mass), heavy_normal, rtol=5e-4)

# A flat finite barrier with the same mass on both sides.
barrier = barrier_ev / hartree_ev
n_barrier = grid_onset(barrier=barrier)
barrier_levels = grid_levels(n_barrier, barrier=barrier)[0]
barrier_force = half_force(n_barrier)
barrier_length = (2 * mass * barrier_force)**(-1/3)
for energy in barrier_levels:
    ai, aip, _, _ = airy(-energy / (barrier_force * barrier_length))
    decay = np.sqrt(2 * mass * (barrier - energy))
    assert np.isclose(aip / ai, decay * barrier_length, rtol=0.01)

# Effective units for the self-consistent solution: length eps/m,
# energy m/eps^2. A fixed background force keeps excited states bound.
length_unit = eps / mass
energy_unit = mass / eps**2
force_unit = mass**2 / eps**3
sc_step = 0.01
sc_z = sc_step * np.arange(1, 1401)


def integrate_force(values, at_wall):
    return cumulative_trapezoid(np.r_[at_wall, values], dx=sc_step)


def self_consistent(n, background, exchange=False):
    decay = (33 * pi * n / 2 + 12 * background)**(1/3)
    density = sc_z**2 * np.exp(-decay * sc_z)
    density /= np.sum(density) * sc_step
    for _ in range(400):
        outside = 1 - (np.cumsum(density) - density / 2) * sc_step
        field = background + 4 * pi * n * outside
        potential = integrate_force(field, background + 4 * pi * n)
        if exchange:
            potential = potential - (3 * n * density / pi)**(1/3)
        energies, states = lowest_two(potential, sc_step, 1.0)
        error = np.sum(abs(states[:, 0] - density)) * sc_step
        if error < 1e-7:
            return energies, states, field, potential
        density = 0.5 * density + 0.5 * states[:, 0]
    raise AssertionError("self-consistent density did not converge")


def self_consistent_onset(background, exchange=False):
    def excess(n):
        e = self_consistent(n, background, exchange)[0]
        return e[1] - e[0] - pi * n
    return brentq(excess, 0.05, 4.0, xtol=1e-4) / length_unit**2


backgrounds_mvcm = np.array([0.1, 0.3])
backgrounds = backgrounds_mvcm / field_mvcm / force_unit
n_hartree = [self_consistent_onset(value) for value in backgrounds]
n_exchange = self_consistent_onset(backgrounds[0], exchange=True)
assert n_hartree[0] < n_hartree[1] < n_onset
assert n_hartree[0] < n_exchange < n_onset

n_scaled = n_onset * length_unit**2
sc_e, sc_states, sc_field, sc_v = self_consistent(n_scaled, backgrounds[0])
sc_gap = (sc_e[1] - sc_e[0]) * energy_unit
sc_forces = sc_states.T @ sc_field * sc_step
kinetic = sc_e[0] - np.sum(sc_states[:, 0] * sc_v) * sc_step
virial = np.sum(sc_states[:, 0] * sc_z * sc_field) * sc_step
assert np.isclose(2 * kinetic, virial, rtol=3e-3)
probe = 60
direct_v = backgrounds[0] * sc_z[probe] + 4 * pi * n_scaled * np.sum(
    sc_states[:, 0] * np.minimum(sc_z, sc_z[probe])) * sc_step
assert np.isclose(direct_v, sc_v[probe], rtol=1e-3)
assert sc_forces[1] < sc_forces[0]

# Remove only the weak outer field, keeping at least half the sheet field.
floored = np.maximum(sc_field, 2 * pi * n_scaled)
floor_v = integrate_force(floored, backgrounds[0] + 4 * pi * n_scaled)
floor_e = lowest_two(floor_v, sc_step, 1.0)[0]
floor_gap = (floor_e[1] - floor_e[0]) * energy_unit
assert abs(floor_gap - spacing) < abs(sc_gap - spacing)

# Two-band nonparabolicity at fixed in-plane Fermi wave number, neglecting
# the energy of normal motion.
alpha = (1 - mass)**2 / (gap_band_ev / hartree_ev)


def nonparabolic_energy(k):
    return (np.sqrt(1 + 2 * alpha * k**2 / mass) - 1) / (2 * alpha)


kf = np.sqrt(2 * pi * n_onset)
fermi_np = nonparabolic_energy(kf)
mass_ratio = 1 + 2 * alpha * fermi_np
dk = 1e-4 * kf
slope = (nonparabolic_energy(kf+dk) - nonparabolic_energy(kf-dk)) / (2*dk)
assert np.isclose(kf / slope, mass * mass_ratio, rtol=1e-6)

# Thermal filling of the two levels at the zero-temperature onset.
thermal = sc.k * temperature / sc.e / hartree_ev


def thermal_density(mu, offset):
    return mass * thermal / pi * np.logaddexp(0, (mu - offset) / thermal)


mu = brentq(lambda x: thermal_density(x, 0) + thermal_density(x, spacing)
            - n_onset, 0, 2 * spacing)
n_second = thermal_density(mu, spacing)
integral = quad(lambda x: 1 / (1 + np.exp(x + (spacing-mu)/thermal)), 0, 50)[0]
assert np.isclose(n_second, mass * thermal / pi * integral, rtol=1e-7)

n_compare = comparison_cm2 / density_cm2
compare_levels = airy_levels(n_compare)
compare_gap = compare_levels[1] - compare_levels[0]
compare_fermi = pi * n_compare / mass
assert compare_fermi < compare_gap


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Mass / free-electron mass", mass)
show("Relative permittivity", eps)
show("Airy number a1", a1, digits=6)
show("Airy number a2", a2, digits=6)
show("Onset, constant half field", n_onset * density_cm2, "cm^-2")
show("Same onset", n_onset / (bohr_nm * 10)**2, "angstrom^-2")
show("Onset by diagonalization", n_grid * density_cm2, "cm^-2")
show("First level at onset", levels[0] * hartree_ev, "eV")
show("Second level at onset", levels[1] * hartree_ev, "eV")
show("Level spacing at onset", spacing * hartree_ev, "eV")
show("Fermi energy above first level", fermi * hartree_ev, "eV")
show("Interface field at onset", 2 * force * field_mvcm, "MV/cm")
show("Half field at onset", force * field_mvcm, "MV/cm")
show("Mean depth, first state", depth * bohr_nm, "nm")
show("Same mean depth", depth * bohr_nm * 10, "angstrom")
show("Airy state 1 mean/interface field", mean_forces[0] / (2 * force))
show("Airy state 2 mean/interface field", mean_forces[1] / (2 * force))
show("Comparison density", comparison_cm2, "cm^-2")
show("Airy spacing at comparison density", compare_gap*hartree_ev, "eV")
show("Fermi energy at comparison density", compare_fermi*hartree_ev, "eV")
for bg, value in zip(backgrounds_mvcm, n_hartree):
    show(f"Hartree onset, background {bg:.1f} MV/cm",
         value * density_cm2, "cm^-2", 3)
show("Hartree+LDA exchange onset, 0.1 MV/cm",
     n_exchange * density_cm2, "cm^-2", 3)
show("Constant-field/Hartree onset, 0.1 MV/cm", n_onset/n_hartree[0], "", 3)
show("Constant-field/exchange onset, 0.1 MV/cm", n_onset/n_exchange, "", 3)
print("Next four: all charge in first subband at constant-field onset, 0.1 MV/cm")
show("Hartree level spacing", sc_gap * hartree_ev, "eV")
show("Spacing with outer field restored", floor_gap * hartree_ev, "eV")
show("Hartree state 1 mean field", sc_forces[0]*force_unit*field_mvcm, "MV/cm")
show("Hartree state 2 mean field", sc_forces[1]*force_unit*field_mvcm, "MV/cm")
show("Rough barrier height", barrier_ev, "eV")
show("Half-field onset with finite barrier", n_barrier*density_cm2, "cm^-2")
show("Second level at that onset", barrier_levels[1] * hartree_ev, "eV")
show("Onset, in-plane mass 10% larger", heavy_plane*density_cm2, "cm^-2")
show("Onset, normal mass 10% larger", heavy_normal*density_cm2, "cm^-2")
show("Rough band gap", gap_band_ev, "eV")
show("Nonparabolicity coefficient", alpha / hartree_ev, "eV^-1")
show("Nonparabolic in-plane Fermi energy", fermi_np * hartree_ev, "eV")
show("Density-of-states mass ratio", mass_ratio)
show("Temperature", temperature, "K")
show("Thermal energy", thermal * hartree_ev, "eV")
show("Thermal second-subband share", 100 * n_second / n_onset, "%")
show("Rough breakdown field", breakdown_mvcm, "MV/cm")
show("Interface/breakdown field", 2*force*field_mvcm/breakdown_mvcm)
print("no test failed")
```

Output:

```
Mass / free-electron mass: 0.2
Relative permittivity: 8.9
Airy number a1: 2.33811
Airy number a2: 4.08795
Onset, constant half field: 6.151e+13 cm^-2
Same onset: 0.006151 angstrom^-2
Onset by diagonalization: 6.151e+13 cm^-2
First level at onset: 0.9838 eV
Second level at onset: 1.72 eV
Level spacing at onset: 0.7363 eV
Fermi energy above first level: 0.7363 eV
Interface field at onset: 12.51 MV/cm
Half field at onset: 6.253 MV/cm
Mean depth, first state: 1.049 nm
Same mean depth: 10.49 angstrom
Airy state 1 mean/interface field: 0.5
Airy state 2 mean/interface field: 0.2239
Comparison density: 1e+13 cm^-2
Airy spacing at comparison density: 0.2193 eV
Fermi energy at comparison density: 0.1197 eV
Hartree onset, background 0.1 MV/cm: 7.57e+12 cm^-2
Hartree onset, background 0.3 MV/cm: 1.33e+13 cm^-2
Hartree+LDA exchange onset, 0.1 MV/cm: 1.05e+13 cm^-2
Constant-field/Hartree onset, 0.1 MV/cm: 8.12
Constant-field/exchange onset, 0.1 MV/cm: 5.84
Next four: all charge in first subband at constant-field onset, 0.1 MV/cm
Hartree level spacing: 0.227 eV
Spacing with outer field restored: 0.7546 eV
Hartree state 1 mean field: 6.353 MV/cm
Hartree state 2 mean field: 0.3635 MV/cm
Rough barrier height: 2 eV
Half-field onset with finite barrier: 5.648e+13 cm^-2
Second level at that onset: 1.417 eV
Onset, in-plane mass 10% larger: 8.187e+13 cm^-2
Onset, normal mass 10% larger: 5.592e+13 cm^-2
Rough band gap: 3.4 eV
Nonparabolicity coefficient: 0.1882 eV^-1
Nonparabolic in-plane Fermi energy: 0.6554 eV
Density-of-states mass ratio: 1.247
Temperature: 300 K
Thermal energy: 0.02585 eV
Thermal second-subband share: 1.69 %
Rough breakdown field: 3 MV/cm
Interface/breakdown field: 4.169
no test failed
```
